# An upper bound on minimum noise temperature from positive noise correlations: a numerical check

```python
# Result under test: 0 <= Tmin <= 4*T0*Rn*Gopt for a linear noisy two-port.
# e, i : input-referred series noise voltage and shunt noise current.
# In units of 4*k*T0 per hertz: Rn = <|e|^2>, g = <|i|^2>, c = <i e*>.
# Te(Ys) = T0*<|i + Ys e|^2>/Re(Ys); Tmin is its minimum, at Yopt = Gopt + j Bopt.
# Example: GaN transistor, gate resistor at temperature Tg, drain noise at Td.
import numpy as np
from scipy.constants import h, k, e as q_e
from scipy.optimize import minimize

T0 = 290.0
Y_REF = 0.02
BASE = dict(freq=10e9, gm=0.060, cgs=0.20e-12, ri=3.0, gds=0.004,
            tg=300.0, td=2000.0, cgd=0.0, rg=0.0, rs=0.0, rd=0.0,
            t_access=300.0, leak=0.0, rho=0.0, lg=0.0, cpad=0.0, load=0.02)


def circuit_te(ys, dev):
    """Noise temperature from nodal analysis: output noise over source noise."""
    w = 2 * np.pi * dev["freq"]
    # nodes: 0 ground, 1 gate pad, 2 gate, 3 between cgs and ri,
    # 4 inner source, 5 inner drain, 6 output; 7..10 resistor currents
    m = np.zeros((11, 11), complex)
    for a, b, y in ((1, 0, ys + 1j * w * dev["cpad"]), (6, 0, dev["load"]),
                    (2, 3, 1j * w * dev["cgs"]), (2, 5, 1j * w * dev["cgd"]),
                    (5, 4, dev["gds"])):
        m[a, a] += y
        m[b, b] += y
        m[a, b] -= y
        m[b, a] -= y
    m[5, 2] += dev["gm"]
    m[5, 3] -= dev["gm"]
    m[4, 2] -= dev["gm"]
    m[4, 3] += dev["gm"]
    branches = ((3, 4, dev["ri"]), (1, 2, dev["rg"] + 1j * w * dev["lg"]),
                (4, 0, dev["rs"]), (5, 6, dev["rd"]))
    for n, (a, b, z) in enumerate(branches):
        r = 7 + n
        m[a, r] += 1
        m[b, r] -= 1
        m[r, a] += 1
        m[r, b] -= 1
        m[r, r] -= z
    # one column per independent source; common factor 4k left out
    s = np.zeros((11, 7), complex)
    s[1, 0] = np.sqrt(ys.real)                     # source at 1 K
    s[7, 1] = np.sqrt(dev["tg"] * dev["ri"])       # gate resistor
    drain = np.sqrt(dev["td"] * dev["gds"])
    for col, amp in ((1, dev["rho"] * drain),
                     (2, np.sqrt(1 - abs(dev["rho"]) ** 2) * drain)):
        s[5, col] -= amp
        s[4, col] += amp
    for col, name in ((3, "rg"), (4, "rs"), (5, "rd")):
        s[5 + col, col] = np.sqrt(dev["t_access"] * dev[name])
    shot = np.sqrt(2 * q_e * dev["leak"] / (4 * k))
    s[2, 6] -= shot
    s[4, 6] += shot
    v = np.linalg.solve(m[1:, 1:], s[1:])[5]
    return float(np.sum(abs(v[1:]) ** 2) / abs(v[0]) ** 2)


def find_parameters(te):
    """Locate Tmin and Yopt by search; Rn from one point off the optimum."""
    def objective(x):
        return te(Y_REF * (np.exp(x[0]) + 1j * x[1]))
    x = np.array([0.0, 0.0])
    for _ in range(2):
        x = minimize(objective, x, method="Nelder-Mead",
                     options=dict(xatol=1e-7, fatol=1e-9, maxiter=1500)).x
    yopt = Y_REF * (np.exp(x[0]) + 1j * x[1])
    tmin = te(yopt)
    y_off = 2 * yopt.real + 1j * yopt.imag
    rn = (te(y_off) - tmin) * y_off.real / (T0 * yopt.real ** 2)
    return tmin, yopt, rn


def noise_power(y, mat):
    """<|i + y e|^2>/(4 k T0) from the correlation matrix of (e, i)."""
    v = np.array([y, 1.0])
    return float((v @ mat @ v.conj()).real)


def matrix_from_parameters(tmin, yopt, rn):
    c = tmin / (2 * T0) - rn * yopt.real - 1j * rn * yopt.imag
    return np.array([[rn, np.conj(c)], [c, rn * abs(yopt) ** 2]])


def scaled_eigenvalues(mat):
    s = np.diag([np.sqrt(Y_REF), 1 / np.sqrt(Y_REF)])
    return np.linalg.eigvalsh(s @ mat @ s)


# Random amplifiers: explicit sums over independent internal sources
rng = np.random.default_rng(7)


def te_from_sources(ev, iv):
    return lambda y: T0 * float(np.sum(abs(iv + y * ev) ** 2)) / y.real


n_random, n_above_two, largest = 100, 0, 0.0
for _ in range(n_random):
    z = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    ev, iv = z[0] / np.sqrt(Y_REF), z[1] * np.sqrt(Y_REF)
    tmin, yopt, _rn = find_parameters(te_from_sources(ev, iv))
    rn, g = np.sum(abs(ev) ** 2), np.sum(abs(iv) ** 2)
    c = np.sum(iv * ev.conj())
    bound = 4 * T0 * rn * yopt.real
    assert 0 <= tmin <= bound * (1 + 1e-5)
    det = rn * g - abs(c) ** 2
    assert abs(det - tmin * (bound - tmin) / (4 * T0**2)) < 1e-4 * rn * g
    assert (bound / tmin > 2) == (c.real < 0)
    n_above_two += bound / tmin > 2
    largest = max(largest, tmin / bound)
assert 0 < n_above_two < n_random

# Fully correlated noise, i = y e: equality for Re y > 0, Tmin = 0 for Re y < 0
for y_corr in (0.010 - 0.006j, -0.010 - 0.006j):
    ev = np.array([5.0])
    tmin, yopt, rn = find_parameters(te_from_sources(ev, y_corr * ev))
    if y_corr.real > 0:
        assert abs(tmin / (4 * T0 * 25.0 * yopt.real) - 1) < 1e-5
        assert abs(yopt - np.conj(y_corr)) < 1e-6
    else:
        assert tmin < 1e-6 and abs(yopt + y_corr) < 1e-6

# Closed formulas for the intrinsic transistor
w = 2 * np.pi * BASE["freq"]
wc = w * BASE["cgs"]
d_res = BASE["td"] * BASE["gds"] / (T0 * BASE["gm"] ** 2)
r_gate = BASE["tg"] * BASE["ri"] / T0
rn = r_gate + d_res * (1 + (wc * BASE["ri"]) ** 2)
g = d_res * wc**2
c = d_res * (wc**2 * BASE["ri"] + 1j * wc)
mat = np.array([[rn, np.conj(c)], [c, g]])
det = rn * g - abs(c) ** 2
gopt = np.sqrt(rn * g - c.imag**2) / rn
yopt = gopt - 1j * c.imag / rn
tmin = 2 * T0 * (rn * gopt + c.real)
bound = 4 * T0 * rn * gopt

t_num, y_num, r_num = find_parameters(lambda y: circuit_te(y, BASE))
assert abs(t_num / tmin - 1) < 1e-6
assert abs(y_num / yopt - 1) < 2e-5
assert abs(r_num / rn - 1) < 1e-4
assert abs(det / (r_gate * d_res * wc**2) - 1) < 1e-9
assert np.allclose(matrix_from_parameters(t_num, y_num, r_num), mat,
                   rtol=2e-4, atol=1e-7)
for ys in (0.02 + 0j, 0.003 + 0.01j, 0.05 - 0.03j):
    parabola = tmin + T0 * rn * abs(ys - yopt) ** 2 / ys.real
    assert abs(circuit_te(ys, BASE) / parabola - 1) < 1e-8
    other_load = dict(BASE, load=0.005 + 0.01j)
    assert abs(circuit_te(ys, other_load) / parabola - 1) < 1e-8
power_mirror = noise_power(-np.conj(yopt), mat)
assert abs(power_mirror / (gopt * (bound - tmin) / T0) - 1) < 1e-9

# Data set that violates the bound, yet looks sound for all passive sources
t_bad = 1.2 * bound
bad = matrix_from_parameters(t_bad, yopt, rn)
bad_te = [T0 * noise_power(a + 1j * b, bad) / a
          for a in np.geomspace(1e-4, 1, 60) for b in np.linspace(-0.1, 0.1, 81)]
bad_power = noise_power(-np.conj(yopt), bad)
assert min(bad_te) > 0 and bad_power < 0
assert scaled_eigenvalues(bad)[0] < 0 < scaled_eigenvalues(mat)[0]

# Variants of the same circuit
hot = dict(tg=400.0, t_access=400.0, gm=0.048)
access = dict(rg=1.5, rs=2.0, rd=3.0)
variants = {
    "intrinsic model": {},
    "noiseless gate resistor": dict(tg=0.0),
    "bond wire 0.1 nH, pad 30 fF": dict(lg=0.1e-9, cpad=30e-15),
    "gate-drain capacitance 25 fF": dict(cgd=25e-15),
    "access Rg 1.5, Rs 2, Rd 3 ohm": access,
    "gate leakage 10 uA": dict(leak=10e-6),
    "gate 400 K, gm 48 mS": hot,
    "noise correlation +0.3j": dict(rho=0.3j),
    "noise correlation -0.3j": dict(rho=-0.3j),
    "Cgd, access, leakage, heat": dict(access, **hot, cgd=25e-15, leak=10e-6),
}
table = {}
for name, change in variants.items():
    dev = dict(BASE, **change)
    t, y, r = find_parameters(lambda ys: circuit_te(ys, dev))
    lim = 4 * T0 * r * y.real
    assert 0 <= t <= lim * (1 + 1e-4)
    check = 0.03 + 0.02j
    assert abs(circuit_te(check, dev)
               / (t + T0 * r * abs(check - y) ** 2 / check.real) - 1) < 1e-4
    table[name] = (t, lim, lim / t, r, y.real)
ideal = table["intrinsic model"]
cold = table["noiseless gate resistor"]
wire = table["bond wire 0.1 nH, pad 30 fF"]
assert abs(cold[2] - 1) < 1e-4
assert abs(wire[0] / ideal[0] - 1) < 1e-6 and abs(wire[1] / ideal[1] - 1) < 1e-4
assert abs(wire[3] / ideal[3] - 1) > 0.01 and abs(wire[4] / ideal[4] - 1) > 0.01
assert table["noise correlation -0.3j"][2] > 2 > table["noise correlation +0.3j"][2]

print(f"reference temperature T0 = {T0:.0f} K, frequency = {BASE['freq']/1e9:.0f} GHz")
print(f"gm = {BASE['gm']*1e3:.0f} mS, gds = {BASE['gds']*1e3:.0f} mS, "
      f"Cgs = {BASE['cgs']*1e12:.2f} pF, Ri = {BASE['ri']:.1f} ohm")
print(f"Tg = {BASE['tg']:.0f} K, Td = {BASE['td']:.0f} K")
print(f"gm/(2 pi Cgs) = {BASE['gm']/(2*np.pi*BASE['cgs'])/1e9:.1f} GHz")
print(f"omega*Cgs = {wc*1e3:.3f} mS, omega*Cgs*Ri = {wc*BASE['ri']:.4f}")
print(f"D = Td gds/(T0 gm^2) = {d_res:.3f} ohm, Tg Ri/T0 = {r_gate:.3f} ohm")
print(f"Rn = {rn:.3f} ohm, g = {g*1e3:.4f} mS")
print(f"c = {c.real:.5f} + j {c.imag:.5f} (dimensionless)")
print(f"determinant Rn g - |c|^2 = {det:.4e}")
print(f"Gopt = {gopt*1e3:.3f} mS, Bopt = {yopt.imag*1e3:.3f} mS")
print(f"Rn*Gopt = {rn*gopt:.5f}")
print(f"Tmin, formula = {tmin:.3f} K; circuit search = {t_num:.3f} K")
print(f"bound 4 T0 Rn Gopt = {bound:.3f} K, bound/Tmin = {bound/tmin:.3f}")
print(f"minimum noise figure = {10*np.log10(1+tmin/T0):.3f} dB")
print(f"noise figure if Tmin were at the bound = {10*np.log10(1+bound/T0):.3f} dB")
print(f"Te for a 50 ohm source = {circuit_te(0.02+0j, BASE):.2f} K")
print(f"P(-Yopt*) = {power_mirror*1e3:.4f} mS")
ev_good, ev_bad = scaled_eigenvalues(mat), scaled_eigenvalues(bad)
print(f"eigenvalues, 50 ohm scaling = {ev_good[0]:.5f}, {ev_good[1]:.5f}")
print(f"false data: Tmin = {t_bad:.2f} K with the same Rn and Yopt")
print(f"false data: smallest Te on passive grid = {min(bad_te):.2f} K")
print(f"false data: P(-Yopt*) = {bad_power*1e3:.4f} mS")
print(f"false data: eigenvalues = {ev_bad[0]:.5f}, {ev_bad[1]:.5f}")
print(f"random amplifiers: {n_random}, with bound/Tmin above 2: {n_above_two}")
print(f"random amplifiers: largest Tmin/bound = {largest:.4f}")
print("variant: Tmin (K), bound (K), bound/Tmin, Rn (ohm), Gopt (mS)")
for name, (t, lim, ratio, r, gs) in table.items():
    print(f"{name}: {t:.2f}, {lim:.2f}, {ratio:.3f}, {r:.2f}, {gs*1e3:.3f}")
corner = 10e6
print(f"flicker/white drain noise, {corner/1e6:.0f} MHz corner = "
      f"{corner/BASE['freq']:.4f}")
print(f"half-quantum noise scale h f/(2k) = {h*BASE['freq']/(2*k):.3f} K")
print("all tests passed")
```

Output:

```
reference temperature T0 = 290 K, frequency = 10 GHz
gm = 60 mS, gds = 4 mS, Cgs = 0.20 pF, Ri = 3.0 ohm
Tg = 300 K, Td = 2000 K
gm/(2 pi Cgs) = 47.7 GHz
omega*Cgs = 12.566 mS, omega*Cgs*Ri = 0.0377
D = Td gds/(T0 gm^2) = 7.663 ohm, Tg Ri/T0 = 3.103 ohm
Rn = 10.777 ohm, g = 1.2101 mS
c = 0.00363 + j 0.09629 (dimensionless)
determinant Rn g - |c|^2 = 3.7554e-03
Gopt = 5.696 mS, Bopt = -8.935 mS
Rn*Gopt = 0.06139
Tmin, formula = 37.711 K; circuit search = 37.711 K
bound 4 T0 Rn Gopt = 71.211 K, bound/Tmin = 1.888
minimum noise figure = 0.531 dB
noise figure if Tmin were at the bound = 0.954 dB
Te for a 50 ohm source = 82.16 K
P(-Yopt*) = 0.6580 mS
eigenvalues, 50 ohm scaling = 0.01435, 0.26170
false data: Tmin = 85.45 K with the same Rn and Yopt
false data: smallest Te on passive grid = 86.07 K
false data: P(-Yopt*) = -0.2797 mS
false data: eigenvalues = -0.01254, 0.28858
random amplifiers: 100, with bound/Tmin above 2: 46
random amplifiers: largest Tmin/bound = 0.9933
variant: Tmin (K), bound (K), bound/Tmin, Rn (ohm), Gopt (mS)
intrinsic model: 37.71, 71.21, 1.888, 10.78, 5.696
noiseless gate resistor: 4.21, 4.21, 1.000, 7.67, 0.473
bond wire 0.1 nH, pad 30 fF: 37.71, 71.21, 1.888, 9.61, 6.385
gate-drain capacitance 25 fF: 37.04, 71.06, 1.918, 10.75, 5.699
access Rg 1.5, Rs 2, Rd 3 ohm: 57.16, 105.17, 1.840, 14.74, 6.152
gate leakage 10 uA: 46.75, 89.29, 1.910, 10.78, 7.142
gate 400 K, gm 48 mS: 54.70, 102.81, 1.880, 16.13, 5.496
noise correlation +0.3j: 49.00, 72.46, 1.479, 10.89, 5.737
noise correlation -0.3j: 26.41, 69.94, 2.648, 10.67, 5.652
Cgd, access, leakage, heat: 94.30, 175.05, 1.856, 21.42, 7.045
flicker/white drain noise, 10 MHz corner = 0.0010
half-quantum noise scale h f/(2k) = 0.240 K
all tests passed
```
